# Appendix: Angular magnetoresistance and spin-transfer torque of a symmetric spin valve

Two ferromagnets F1 and F2 with magnetic axes at an angle $\theta$ are joined by a normal-metal spacer N. The problems below derive the conductance and the torque of this valve from the reflection amplitudes of its contacts.

**Conventions.** The unit vector $\mathbf m_j$ gives the axis of magnet $j$, and spin $\uparrow$ means spin angular momentum $+\hbar/2$ along $\mathbf m_j$. The elementary charge is $e>0$. Potentials are electrochemical energies of electrons divided by $e$. A current $I$ is $e$ times the number of electrons passing per unit time, so $I>0$ from F1 to F2 means electron flow from F1 to F2. A spin current $\mathbf J$ is measured in the same unit as $I$; it carries angular momentum at the rate $\hbar\mathbf J/2e$.

**Premises.**

- Transport is steady and linear in the bias.
- The contacts F1|N and N|F2 are identical and conserve spin along the axis of their magnet.
- Each ferromagnet is a reservoir with a spin-independent potential, and it absorbs the transverse spin that enters it.
- The spacer has one isotropic potential matrix, no resistance of its own and no spin relaxation.
- The mixing conductance, defined in Problem 1, is real.

## Problem 1. The law of one contact

A contact has $M$ channels on the spacer side and reflection amplitudes $r^{s}_{nm}$ for spin $s=\uparrow,\downarrow$. The spacer has the potential matrix $\hat u=u_0+\mathbf v\cdot\boldsymbol\sigma$, and the ferromagnet has the potential $u_F$. Find the charge current and the spin current from the ferromagnet into the spacer.

**Solution.** Take the spin basis along $\mathbf m$. The matrix element $\hat u_{ss'}$ arrives at the contact in $M$ channels, and the part $\sum_{nm} r^s_{nm}\hat u_{ss'}r^{s'*}_{nm}$ returns. The spacer therefore loses the current

$$\frac{e^2}{h}\Big(M-\sum_{nm}r^s_{nm}r^{s'*}_{nm}\Big)\hat u_{ss'} .$$

For $s=s'$ the prefactor is the conductance $G_s$ of spin $s$. For $s=\uparrow$, $s'=\downarrow$ it is the mixing conductance $G_m$. The ferromagnet emits electrons that are diagonal in this basis. Their current is $G_su_F$, because the net current must vanish at $\hat u=u_F$.

With the projectors $p_\pm=(1\pm\mathbf m\cdot\boldsymbol\sigma)/2$ and real $G_m$, the matrix current into the spacer is

$$\hat I=G_\uparrow p_+(u_F-\hat u)p_++G_\downarrow p_-(u_F-\hat u)p_--G_m(p_+\hat up_-+p_-\hat up_+).$$

Define

$$G=G_\uparrow+G_\downarrow,\qquad P=\frac{G_\uparrow-G_\downarrow}{G},\qquad \eta=\frac{2G_m}{G},$$

and take $0<P<1$. The transverse part of $\mathbf v$ is $\mathbf v_\perp=\mathbf v-\mathbf m(\mathbf m\cdot\mathbf v)$, and $p_+\hat up_-+p_-\hat up_+=\mathbf v_\perp\cdot\boldsymbol\sigma$. The traces $I=\mathrm{Tr}\,\hat I$ and $\mathbf J=\mathrm{Tr}\,\boldsymbol\sigma\hat I$ then give

$$I=G(u_F-u_0)-PG\,\mathbf m\cdot\mathbf v, \tag{1}$$

$$\mathbf J=\mathbf m\,[PG(u_F-u_0)-G\,\mathbf m\cdot\mathbf v]-\eta G\,\mathbf v_\perp. \tag{2}$$

The ratio $\eta$ thus compares the contact's conductance for transverse spin with its conductance for longitudinal spin.

## Problem 2. Lower bound on the mixing conductance

Show that $\eta\ge1$.

**Solution.** For two complex numbers,

$$2\,\mathrm{Re}(r^\uparrow r^{\downarrow*})=|r^\uparrow|^2+|r^\downarrow|^2-|r^\uparrow-r^\downarrow|^2 .$$

Summing over the channels and inserting the definitions of $G_\uparrow$, $G_\downarrow$ and $G_m$ gives

$$2G_m=G_\uparrow+G_\downarrow+\frac{e^2}{h}\sum_{nm}|r^\uparrow_{nm}-r^\downarrow_{nm}|^2 .$$

The last sum is not negative. Hence $2G_m\ge G$, which is $\eta\ge1$.

## Problem 3. The spin accumulation in the spacer

The potentials of F1 and F2 are $V/2$ and $-V/2$. Find $u_0$ and $\mathbf v$ for an angle $\theta$ between $\mathbf m_1$ and $\mathbf m_2$.

**Solution.** In the steady state neither charge nor spin builds up in the spacer. The currents (1) and (2) from the two contacts therefore sum to zero:

$$2u_0+P(\mathbf m_1+\mathbf m_2)\cdot\mathbf v=0,$$

$$\frac{PV}{2}(\mathbf m_1-\mathbf m_2)-Pu_0(\mathbf m_1+\mathbf m_2)-\sum_{j=1,2}\big[\mathbf m_j(\mathbf m_j\cdot\mathbf v)+\eta\,\mathbf v_{\perp j}\big]=0 .$$

Try $u_0=0$ and $\mathbf v=a(\mathbf m_1-\mathbf m_2)$. The charge equation holds, because $\mathbf m_1+\mathbf m_2$ is perpendicular to $\mathbf m_1-\mathbf m_2$. The projections are $\mathbf m_1\cdot\mathbf v=a(1-\cos\theta)$ and $\mathbf m_2\cdot\mathbf v=-a(1-\cos\theta)$. Every term of the spin equation is then proportional to $\mathbf m_1-\mathbf m_2$, and the coefficients require

$$\frac{PV}{2}=a(1-\cos\theta)+\eta a\,[2-(1-\cos\theta)] .$$

The result is

$$\mathbf v=a(\mathbf m_1-\mathbf m_2),\qquad a=\frac{PV/2}{(1-\cos\theta)+\eta(1+\cos\theta)} . \tag{3}$$

This solution is unique. The difference of two solutions obeys the equations with $V=0$. Multiply the charge equation by $u_0$, take the scalar product of the spin equation with $-\mathbf v$, and add:

$$\sum_j\big[(u_0+P\,\mathbf m_j\cdot\mathbf v)^2+(1-P^2)(\mathbf m_j\cdot\mathbf v)^2+\eta\,v_{\perp j}^2\big]=0 .$$

For $P<1$ and $\eta\ge1$ each square must vanish, so $\mathbf v=0$ and $u_0=0$.

## Problem 4. The angular magnetoresistance

Find the conductance $\mathcal G(\theta)=I/V$ of the valve. Express the resistance $R=1/\mathcal G$ by its values $R_P$ at $\theta=0$ and $R_{AP}$ at $\theta=\pi$.

**Solution.** Equation (1) at the first contact, with (3), gives

$$I=\frac{GV}{2}-PGa(1-\cos\theta).$$

Write $t=\tan(\theta/2)$, so that $t^2=(1-\cos\theta)/(1+\cos\theta)$. Then

$$\boxed{\mathcal G(\theta)=\frac G2\left[1-P^2\,\frac{\tan^2(\theta/2)}{\tan^2(\theta/2)+\eta}\right]} \tag{4}$$

Here $G$ is the conductance of one contact. The factor $1/2$ expresses two contacts in series. As $\theta$ goes from 0 to $\pi$, the fraction $t^2/(t^2+\eta)$ grows from 0 to 1, so the conductance falls monotonically. The end points are

$$R_P=\frac2G,\qquad R_{AP}=\frac{2}{G(1-P^2)},\qquad \frac{R_{AP}-R_P}{R_P}=\frac{P^2}{1-P^2}. \tag{5}$$

The mixing conductance drops out at both end points. It enters at the angles between them. The inverse of (4) is

$$R(\theta)=\frac2G\,\frac{t^2+\eta}{(1-P^2)t^2+\eta}.$$

Subtract $R_P$ and divide by $R_{AP}-R_P$. The reduced resistance is

$$\rho(\theta)=\frac{R(\theta)-R_P}{R_{AP}-R_P}=\frac{t^2}{t^2+\Lambda^2},\qquad \Lambda^2=\frac{\eta}{1-P^2}. \tag{6}$$

One parameter $\Lambda$ fixes the shape of the curve. For $\Lambda=1$ it would be $\sin^2(\theta/2)$. Problem 2 and $P>0$ give $\Lambda>1$, so at every angle between 0 and $\pi$ the reduced resistance lies below $\sin^2(\theta/2)$.

## Problem 5. The torque

Find the spin-transfer torque on F2, first at a given voltage and then at a given current. Compare its direction with that of the torque on F1.

**Solution.** The transverse spin current from the spacer into F2 is $\eta G\,\mathbf v_{\perp2}$ by (2). From (3),

$$\mathbf v_{\perp2}=a(\mathbf m_1-\mathbf m_2\cos\theta),$$

a vector of length $a\sin\theta$ that points from $\mathbf m_2$ towards $\mathbf m_1$. The magnet absorbs this spin, so the torque is

$$\boldsymbol\tau_2=\frac{\hbar}{2e}\,\eta Ga\,(\mathbf m_1-\mathbf m_2\cos\theta).$$

With $a$ from (3), its magnitude at the voltage $V>0$ is

$$\tau=\frac{\hbar GV}{2e}\,\frac{P\eta}{2}\,\frac{t}{t^2+\eta}. \tag{7}$$

To pass to a given current, insert $V=IR(\theta)$. The factor $t^2+\eta$ cancels:

$$\tau=\frac{\hbar I}{2e}\,\frac{P\eta\,t}{(1-P^2)t^2+\eta}=\frac{\hbar I}{2e}\,\frac{P\Lambda^2t}{t^2+\Lambda^2}. \tag{8}$$

Multiplying numerator and denominator by $2\cos^2(\theta/2)=1+\cos\theta$ gives the Slonczewski form

$$\boxed{\tau(\theta)=\frac{\hbar I}{2e}\,\frac{P\Lambda^2\sin\theta}{(\Lambda^2+1)+(\Lambda^2-1)\cos\theta}} \tag{9}$$

The transverse accumulation at F1 is $\mathbf v_{\perp1}=a(\mathbf m_1\cos\theta-\mathbf m_2)$, so F1 is driven away from $\mathbf m_2$ while F2 is driven towards $\mathbf m_1$. The products $\mathbf m_1\times\mathbf v_{\perp1}$ and $\mathbf m_2\times\mathbf v_{\perp2}$ both equal $a\,\mathbf m_2\times\mathbf m_1$. The two torques thus act in the same sense of rotation. Reversing the current reverses both.

Comparing (6) with (8) links the torque to the resistance:

$$\tau(\theta)=\frac{\hbar I}{2e}\,P\Lambda^2\cot(\theta/2)\,\rho(\theta),\qquad 0<\theta<\pi. \tag{10}$$

## Problem 6. Slopes, peaks and the half-metallic limit

(a) Compare the torque at a given current near $\theta=0$ and near $\theta=\pi$. (b) Find the peak torque at a given current and at a given voltage. (c) Let $P\to1$ at fixed $\eta$.

**Solution.** (a) From $\theta=0$ to $\theta=\pi$ the denominator in (9) falls by the factor $\Lambda^2$. For small deviations,

$$\tau\simeq\frac{\hbar I}{2e}\frac P2\,\theta\quad(\theta\to0),\qquad \tau\simeq\frac{\hbar I}{2e}\frac{P\Lambda^2}{2}(\pi-\theta)\quad(\theta\to\pi).$$

The slope at the antiparallel end is larger in magnitude by the factor $\Lambda^2$.

(b) For $\kappa>0$ the function $t/(t^2+\kappa^2)$ has the derivative $(\kappa^2-t^2)/(t^2+\kappa^2)^2$. It therefore peaks at $t=\kappa$ with the value $1/(2\kappa)$. At a given current, (8) has $\kappa=\Lambda$:

$$\tan(\theta_I/2)=\Lambda,\qquad \tau_I^{\max}=\frac{\hbar I}{2e}\,\frac{P\Lambda}{2}. \tag{11}$$

At this angle (6) gives $\rho=1/2$. The torque at a given current peaks where the resistance is halfway between its end values.

At a given voltage, (7) has $\kappa=\sqrt\eta$:

$$\tan(\theta_V/2)=\sqrt\eta,\qquad \tau_V^{\max}=\frac{\hbar GV}{2e}\,\frac{P\sqrt\eta}{4}. \tag{12}$$

At this angle the conductance (4) is halfway between its end values.

For a comparison choose $V=IR_P$, the voltage at which the parallel valve carries the current $I$. Then

$$\frac{\tau_V^{\max}}{\tau_I^{\max}}=\frac{\sqrt\eta}{\Lambda}=\sqrt{1-P^2}. \tag{13}$$

(c) For $P\to1$ at a fixed angle $\theta<\pi$, (8) and the resistance become

$$\tau\to\frac{\hbar I}{2e}\tan(\theta/2),\qquad R\to\frac2G\left[1+\frac{\tan^2(\theta/2)}{\eta}\right].$$

Both grow without bound as $\theta\to\pi$. A current source can then sustain the large torque because its voltage grows too. At a given voltage, by contrast, the peak (12) tends to the finite value $(\hbar GV/2e)\sqrt\eta/4$.

## Problem 7. Model of a Co₂MnSi/Ag/Co₂MnSi valve

Model a Co₂MnSi/Ag/Co₂MnSi pillar by the premises above. The assumed contact parameters are $P=$ 0.95, $\eta=$ 1.5 and $G=$ 5 A/V. The pillar carries $I=$ 1 mA.

(a) Find the magnetoresistance, the angular curves and the peak torque. (b) Vary $P$ at the same $\eta$. (c) A second model pillar has the resistance ratio $R_{AP}/R_P=$ 8, and its resistance is halfway between the end values at $\theta=$ 0.8 $\pi$. Find its $P$, $\eta$ and peak torque factor.

**Solution.** (a) Equation (6) gives $\Lambda^2=$ 15.4, so $\Lambda=$ 3.92. By (5) the magnetoresistance ratio $(R_{AP}-R_P)/R_P$ is 9.26. At the stated current the voltage is 0.400 mV in the parallel state and 4.10 mV in the antiparallel state.

Equations (4), (6) and (8) give the angular curves:

| $\theta$ | $\mathcal G(\theta)/\mathcal G(0)$ | $\rho(\theta)$ | $2e\tau/\hbar I$ |
|---|---|---|---|
| $\pi/6$ | 0.959 | 0.00465 | 0.253 |
| $\pi/3$ | 0.836 | 0.0212 | 0.537 |
| $\pi/2$ | 0.639 | 0.0610 | 0.892 |
| $2\pi/3$ | 0.398 | 0.163 | 1.38 |
| $5\pi/6$ | 0.185 | 0.475 | 1.86 |

By (11) the torque peaks at $\theta_I=$ 0.841 $\pi$. The unit of torque is $\hbar I/2e=$ 3.29 × 10⁻¹⁹ J, and the peak torque is 6.13 × 10⁻¹⁹ J. The voltage at the peak is the mean of the two end values, 2.25 mV.

Now hold the voltage at the parallel value of 0.400 mV instead. By (12) the peak moves to $\theta_V=$ 0.564 $\pi$, and the peak torque is 1.91 × 10⁻¹⁹ J. The ratio of the two peaks is 0.312, as (13) requires.

(b) With $\eta$ unchanged and three assumed polarizations, (5), (6) and (11) give:

| $P$ | $(R_{AP}-R_P)/R_P$ | $\Lambda$ | $\theta_I/\pi$ | $P\Lambda/2$ |
|---|---|---|---|---|
| 0.9 | 4.26 | 2.81 | 0.782 | 1.26 |
| 0.95 | 9.26 | 3.92 | 0.841 | 1.86 |
| 0.99 | 49.3 | 8.68 | 0.927 | 4.30 |

As $P$ approaches 1, the peak at a given current grows and moves towards the antiparallel state. The peak at a given voltage is proportional to $P$ by (12). Between the first and the last row it grows by the factor 1.10, while the peak at a given current grows by the factor 3.40.

(c) By (5) the resistance ratio is $1/(1-P^2)$, so

$$P=\sqrt{1-R_P/R_{AP}},$$

which gives $P=$ 0.935. The halfway angle gives $\Lambda=\tan(\theta/2)=$ 3.08. Equation (6) then yields $\eta=\Lambda^2(1-P^2)=$ 1.18, which satisfies the bound of Problem 2. By (11) the peak torque is $P\Lambda/2=$ 1.44 in units of $\hbar I/2e$. Within the premises, the angular resistance curve thus determines the torque per unit current.